**Cahill's minimum thermal conductivity tested against an explicit sum over vibrations**

The program evaluates Cahill's formula for atomic density $n$, branch speeds $v_i$, temperature $T$ and Debye temperatures $\Theta_i$. It asserts that the formula agrees within 0.3% with a direct sum over the wavevectors of a periodic box at 100, 300, 400 and 1000 K, and that the sum at 20,000 K agrees equally well with the high-temperature ceiling. It also asserts the kinetic flux law by quadrature over directions and free paths, and the high-temperature series within the size of its next term. Further assertions cover the long-wave estimate, the Lorenz number, the lowering of the conductivity by a sine dispersion, and the atomic density of amorphous InGaZnO₄. The output gives 0.907 W/(m K) at 300 K and a ceiling of 0.998 W/(m K); dropping the factor 1/2 gives 1.995 W/(m K). A sine dispersion lowers the 300 K value to 0.317 W/(m K), a far larger change than the electronic heat of about 0.012 W/(m K). If waves below 1 THz are assumed to travel the full thickness of a 50 nm film, they add 0.341 W/(m K); this addition grows roughly as the cube of the assumed frequency limit, and at 0.5 THz it is only about 0.04 W/(m K). The long-wave limit and path, interface resistance, carrier density, mobility and effective mass are rough inputs, not computed results.

## Check in Python

```python
"""
Cahill's minimum thermal conductivity of an amorphous solid:
  kappa = (pi/6)^(1/3) kB n^(2/3) sum_i v_i (T/Theta_i)^2 J(Theta_i/T)
  J(y) = integral from 0 to y of x^3 e^x/(e^x-1)^2 dx
  Theta_i = hbar v_i (6 pi^2 n)^(1/3)/kB
n: atoms per volume; v_i: sound speed of branch i; T: temperature;
Theta_i: Debye temperature of branch i; kB, hbar: physical constants.
Each mode of angular frequency omega has a mean lifetime of half a period,
pi/omega, with exponentially distributed free paths.
High-temperature ceiling: (1/2)(pi/6)^(1/3) kB n^(2/3) sum_i v_i.
The program tests this against an explicit sum over modes, and sizes
effects left out for a 50 nm film like amorphous InGaZnO4.
Internal quantities are in SI units, except that the atomic density of
InGaZnO4 is worked out in grams and centimetres.
"""
import numpy as np
from scipy.constants import k as kB, hbar, e, m_e, N_A, pi
from scipy.integrate import quad

atom_density = 8.2e28
speeds = np.array([2500.0, 2500.0, 4500.0])
room = 300.0
thickness = 50e-9
k_debye = (6 * pi**2 * atom_density) ** (1 / 3)
thetas = hbar * speeds * k_debye / kB
prefactor = (pi / 6) ** (1 / 3) * kB * atom_density ** (2 / 3)


def thermal_integral(y):
    def integrand(x):
        return x**3 * np.exp(-x) / np.expm1(-x) ** 2 if x > 0 else 0.0
    return quad(integrand, 0, y)[0]


def branch_kappas(T):
    return np.array([prefactor * v * (T / th) ** 2 * thermal_integral(th / T)
                     for v, th in zip(speeds, thetas)])


ceiling = 0.5 * prefactor * speeds.sum()

# Heat flux in a linear temperature profile, from directions and free paths.
mu, mu_weight = np.polynomial.legendre.leggauss(12)
path, path_weight = np.polynomial.laguerre.laggauss(12)
C_test, v_test, l_test, gradient = 2.0, 3.0, 0.7, 0.4
start = -l_test * mu[:, None] * path[None, :]
energy_density = C_test * (5.0 + gradient * start)
flux = 0.5 * np.sum(mu_weight[:, None] * path_weight[None, :]
                    * v_test * mu[:, None] * energy_density)
assert abs(flux / (-C_test * v_test * l_test * gradient / 3) - 1) < 1e-9

# Explicit modes of a periodic cube; the cutoff is set by counting atoms.
radius = 40
axis = np.arange(-radius, radius + 1)
nx, ny, nz = np.meshgrid(axis, axis, axis, indexing="ij")
n_squared = nx**2 + ny**2 + nz**2
inside = n_squared <= radius**2
atom_count = int(inside.sum())
volume = atom_count / atom_density
chosen = inside & (n_squared > 0)
wave_number = 2 * pi / volume ** (1 / 3) * np.sqrt(n_squared[chosen])
cos_squared = nx[chosen] ** 2 / n_squared[chosen]


def bose_energy(omega, T):
    return hbar * omega / np.expm1(hbar * omega / (kB * T))


def mode_sum(T):
    total = 0.0
    step = 1e-3 * T
    for v in speeds:
        omega = v * wave_number
        capacity = (bose_energy(omega, T + step)
                    - bose_energy(omega, T - step)) / (2 * step)
        total += np.sum(capacity * v**2 * cos_squared * pi / omega)
    return total / volume


temperatures = [100.0, 300.0, 400.0, 1000.0]
formula_values = [branch_kappas(T).sum() for T in temperatures]
sum_values = [mode_sum(T) for T in temperatures]
# Finite box: omitted zero mode and rough cutoff surface cost below 1e-3.
for from_formula, from_sum in zip(formula_values, sum_values):
    assert abs(from_formula / from_sum - 1) < 3e-3
hot_sum = mode_sum(2e4)
assert abs(hot_sum / ceiling - 1) < 3e-3
assert np.all(np.diff(sum_values) > 0) and sum_values[-1] < ceiling

# Expansion of the ratio to the ceiling; error below the next series term.
ratios = branch_kappas(room) / (0.5 * prefactor * speeds)
y = thetas / room
series = 1 - y**2 / 24 + y**4 / 720
assert np.all(np.abs(ratios - series) < y**6 / 24192)

kappa_branches = branch_kappas(room)
kappa_room = kappa_branches.sum()


def mode_capacity(omega, T):
    half = hbar * omega / (2 * kB * T)
    return kB * (half / np.sinh(half)) ** 2


# Conductivity for any dispersion, as an integral over u = k/k_debye.
def dispersion_kappa(T, bent):
    total = 0.0
    for v in speeds:
        def integrand(u):
            if bent:
                omega = v * k_debye * (2 / pi) * np.sin(pi * u / 2)
                group = v * np.cos(pi * u / 2)
            else:
                omega, group = v * k_debye * u, v
            return (k_debye**3 * u**2 / (2 * pi**2) * mode_capacity(omega, T)
                    * group**2 * pi / omega / 3)
        total += quad(integrand, 1e-9, 1)[0]
    return total


assert abs(dispersion_kappa(room, False) / kappa_room - 1) < 1e-6
kappa_bent = dispersion_kappa(room, True)
assert kappa_bent < kappa_room

# Extra heat if waves below 1 THz travel one film thickness.
omega_long = 2 * pi * 1e12
extra_long = 0.0
extra_classical = 0.0
for v in speeds:
    k_top = omega_long / v

    def extra_integrand(s):
        k = s * k_top
        return (k_top * k**2 / (2 * pi**2) * mode_capacity(v * k, room)
                * v * (thickness - pi / k) / 3)
    extra_long += quad(extra_integrand, pi / thickness / k_top, 1)[0]
    extra_classical += kB * v * (thickness * k_top**3 / (18 * pi**2)
                                 - k_top**2 / (12 * pi))
assert abs(extra_long / extra_classical - 1) < 5e-3

# Electronic heat: the Lorenz number from the Fermi-window integral.
window = quad(lambda x: x**2 / (4 * np.cosh(x / 2) ** 2), -60, 60,
              points=[0], limit=200)[0]
assert abs(window - pi**2 / 3) < 1e-7
lorenz = window * (kB / e) ** 2
carriers, mobility, mass_ratio = 1e25, 10e-4, 0.34
conductivity = carriers * e * mobility
kappa_electron = lorenz * conductivity * room
fermi_energy = (hbar**2 * (3 * pi**2 * carriers) ** (2 / 3)
                / (2 * mass_ratio * m_e))

# Atomic density of InGaZnO4 from a rough mass density.
mass_density = 6.1
molar_mass = 114.818 + 69.723 + 65.38 + 4 * 15.999
density_check = 7 * mass_density * N_A / molar_mass
assert abs(density_check * 1e6 / atom_density - 1) < 0.02

interface_resistance = 1e-8
film_resistance = thickness / kappa_room

print(f"atomic density, input: {atom_density/1e6:.2e} cm^-3")
print(f"rough InGaZnO4 mass density, input: {mass_density:.1f} g/cm^3")
print(f"atomic density from that mass density: {density_check:.3e} cm^-3")
print("sound speeds, input:", *[f"{v:.0f}" for v in speeds], "m/s")
print(f"sum of sound speeds: {speeds.sum():.0f} m/s")
print(f"n^(2/3): {atom_density**(2/3):.4e} m^-2")
print(f"(pi/6)^(1/3): {(pi/6)**(1/3):.4f}")
print(f"prefactor (pi/6)^(1/3) kB n^(2/3): {prefactor:.4e} J/(K m^2)")
print(f"Debye wavevector: {k_debye/1e9:.2f} nm^-1")
print(f"shortest mean free path, pi/k_D: {pi/k_debye*1e9:.3f} nm")
print(f"atomic spacing n^(-1/3): {atom_density**(-1/3)*1e9:.3f} nm")
for name, i in (("transverse", 0), ("longitudinal", 2)):
    print(f"{name} cutoff frequency: {speeds[i]*k_debye/(2*pi)/1e12:.2f} THz")
    print(f"{name} Debye temperature: {thetas[i]:.1f} K")
    print(f"{name} thermal integral J at 300 K: {thermal_integral(y[i]):.4f}")
    print(f"{name} ratio to ceiling at 300 K: {ratios[i]:.4f}")
    print(f"{name} ratio from three-term series: {series[i]:.4f}")
    print(f"{name} kappa per branch, 300 K: {kappa_branches[i]:.4f} W/(m K)")
for T, from_formula, from_sum in zip(temperatures, formula_values, sum_values):
    print(f"kappa at {T:.0f} K: formula {from_formula:.4f}, "
          f"mode sum {from_sum:.4f} W/(m K)")
print(f"atoms in the mode-sum box: {atom_count}")
print(f"high-temperature ceiling: {ceiling:.4f} W/(m K)")
print(f"value if the factor 1/2 is dropped: {2*ceiling:.4f} W/(m K)")
print(f"speed sum needed for a ceiling of 2 W/(m K): "
      f"{speeds.sum()*2/ceiling:.0f} m/s")
print(f"main result at 300 K, converted: {kappa_room*10:.2f} mW/(cm K)")
print(f"film thickness, input: {thickness*1e9:.0f} nm")
print(f"film thermal resistance, 300 K: {film_resistance:.2e} m^2 K/W")
print(f"interface resistance, rough input: {interface_resistance:.1e} m^2 K/W")
print(f"interface/film resistance: {interface_resistance/film_resistance:.3f}")
print(f"long-wave frequency limit, input: {omega_long/(2*pi)/1e12:.1f} THz")
print(f"extra kappa from long waves: {extra_long:.3f} W/(m K)")
print(f"kappa with sine dispersion, 300 K: {kappa_bent:.3f} W/(m K)")
print(f"sine/linear dispersion ratio, 300 K: {kappa_bent/kappa_room:.3f}")
print(f"carrier density, rough input: {carriers/1e6:.1e} cm^-3")
print(f"mobility, rough input: {mobility*1e4:.0f} cm^2/(V s)")
print(f"effective mass, rough input: {mass_ratio:.2f} electron masses")
print(f"electrical conductivity: {conductivity/100:.1f} S/cm")
print(f"Lorenz number, degenerate: {lorenz:.3e} W Ohm/K^2")
print(f"electronic kappa, 300 K: {kappa_electron:.4f} W/(m K)")
print(f"zero-temperature E_F over kB T at 300 K: {fermi_energy/(kB*room):.2f} (no unit)")
print("finished without a failed check")
```

It prints:

```
atomic density, input: 8.20e+22 cm^-3
rough InGaZnO4 mass density, input: 6.1 g/cm^3
atomic density from that mass density: 8.192e+22 cm^-3
sound speeds, input: 2500 2500 4500 m/s
sum of sound speeds: 9500 m/s
n^(2/3): 1.8875e+19 m^-2
(pi/6)^(1/3): 0.8060
prefactor (pi/6)^(1/3) kB n^(2/3): 2.1004e-04 J/(K m^2)
Debye wavevector: 16.93 nm^-1
shortest mean free path, pi/k_D: 0.186 nm
atomic spacing n^(-1/3): 0.230 nm
transverse cutoff frequency: 6.74 THz
transverse Debye temperature: 323.4 K
transverse thermal integral J at 300 K: 0.5538
transverse ratio to ceiling at 300 K: 0.9534
transverse ratio from three-term series: 0.9535
transverse kappa per branch, 300 K: 0.2503 W/(m K)
longitudinal cutoff frequency: 12.13 THz
longitudinal Debye temperature: 582.1 K
longitudinal thermal integral J at 300 K: 1.6202
longitudinal ratio to ceiling at 300 K: 0.8608
longitudinal ratio from three-term series: 0.8628
longitudinal kappa per branch, 300 K: 0.4068 W/(m K)
kappa at 100 K: formula 0.5299, mode sum 0.5297 W/(m K)
kappa at 300 K: formula 0.9074, mode sum 0.9072 W/(m K)
kappa at 400 K: formula 0.9447, mode sum 0.9445 W/(m K)
kappa at 1000 K: formula 0.9888, mode sum 0.9885 W/(m K)
atoms in the mode-sum box: 267761
high-temperature ceiling: 0.9977 W/(m K)
value if the factor 1/2 is dropped: 1.9953 W/(m K)
speed sum needed for a ceiling of 2 W/(m K): 19044 m/s
main result at 300 K, converted: 9.07 mW/(cm K)
film thickness, input: 50 nm
film thermal resistance, 300 K: 5.51e-08 m^2 K/W
interface resistance, rough input: 1.0e-08 m^2 K/W
interface/film resistance: 0.181
long-wave frequency limit, input: 1.0 THz
extra kappa from long waves: 0.341 W/(m K)
kappa with sine dispersion, 300 K: 0.317 W/(m K)
sine/linear dispersion ratio, 300 K: 0.350
carrier density, rough input: 1.0e+19 cm^-3
mobility, rough input: 10 cm^2/(V s)
effective mass, rough input: 0.34 electron masses
electrical conductivity: 16.0 S/cm
Lorenz number, degenerate: 2.443e-08 W Ohm/K^2
electronic kappa, 300 K: 0.0117 W/(m K)
zero-temperature E_F over kB T at 300 K: 1.93 (no unit)
finished without a failed check
```
